# Finite-size energy of a charge in a periodic Keldysh sheet

## A bare charge in a plane

Put a point charge \(q\) in each square cell of side \(L\) in a plane. Spread the neutralizing charge uniformly over the same plane, with areal density \(-q/L^2\). Above and below there is vacuum, with no copies along the normal. Gaussian units are used; multiplying energies by \(1/4\pi\varepsilon_0\) gives SI.

The interaction \(1/r\) has the in-plane Fourier transform \(V(k)=2\pi/k\). The cell's density has components \(\rho_{\mathbf G}=q/L^2\) for \(\mathbf G\ne0\), while \(\rho_0=0\) because charge and background cancel. Its energy is

\[
E(L)=\frac{L^2}{2}\sum_{\mathbf G}|\rho_{\mathbf G}|^2V(G)
=\frac{q^2}{2L^2}\sum_{\mathbf G\ne0}V(G).
\]

An isolated charge has self-energy \((q^2/2)\int V\,d^2k/(2\pi)^2\). The finite-size energy is therefore

\[
\Delta E=\frac{q^2}{2}\left[\frac1{L^2}\sum_{\mathbf G\ne0}V(G)-\int\!\frac{d^2k}{(2\pi)^2}V(k)\right]. \tag{1}
\]

Both parts diverge at large \(k\). A common factor \(e^{-\eta k^2}\), which describes a slightly smeared charge, makes them finite; \(\eta\to0\) is taken after subtraction. The correction to add to a periodic calculation is \(-\Delta E\).

To evaluate (1), start from \(1/r=(2/\sqrt\pi)\int_0^\infty e^{-r^2t^2}dt\) and cut the integral at \(t=\alpha\). The Gaussian transforms to \((\pi/t^2)e^{-k^2/4t^2}\). With \(u=1/t\), the part \(t<\alpha\) gives

\[
\frac{\mathrm{erf}(\alpha r)}r\ \leftrightarrow\ 2\sqrt\pi\int_{1/\alpha}^{\infty}e^{-k^2u^2/4}du=\frac{2\pi}{k}\,\mathrm{erfc}\frac{k}{2\alpha}.
\]

The remainder is \(\mathrm{erfc}(\alpha r)/r\leftrightarrow(2\pi/k)\,\mathrm{erf}(k/2\alpha)\), which equals \(2\sqrt\pi/\alpha\) at \(k=0\).

For the short-range part, Poisson summation turns the full \(\mathbf G\) sum minus the integral into a sum over lattice vectors \(\mathbf R\ne0\). The absent \(\mathbf G=0\) term must then be subtracted. For the long-range part, the integral is its real-space value at the origin, \(2\alpha/\sqrt\pi\). The bracket in (1) becomes

\[
\sum_{\mathbf R\ne0}\frac{\mathrm{erfc}(\alpha R)}R-\frac{2\sqrt\pi}{\alpha L^2}
+\frac1{L^2}\sum_{\mathbf G\ne0}\frac{2\pi}{G}\mathrm{erfc}\frac{G}{2\alpha}-\frac{2\alpha}{\sqrt\pi}.
\]

Choose \(\alpha=\sqrt\pi/L\). With \(R=nL\) and \(G=2\pi n/L\), the two sums are equal and each constant is \(-2/L\). Hence

\[
\Delta E=-\frac{c_1q^2}{L},\qquad
c_1=2-\sum_{\mathbf n\ne0}\frac{\mathrm{erfc}(\sqrt\pi\,n)}n=1.950132 .
\]

Direct evaluation of (1), extrapolated to \(\eta=0\), gives the same six decimals. The sign is negative because each charge is attracted by the background around it.

## Letting the sheet polarize

Let the plane have areal polarizability \(\chi\). An in-plane field produces \(\mathbf P=-\chi\nabla\phi\), so the induced charge is \(-\nabla\cdot\mathbf P=\chi\nabla^2\phi\), or \(-\chi k^2\phi\) in Fourier space. Then

\[
\phi=\frac{2\pi}{k}(\rho-\chi k^2\phi)
\quad\Rightarrow\quad
V(k)=\frac{2\pi}{k(1+r_0k)},\qquad r_0=2\pi\chi .
\]

This is the Keldysh interaction of linear electrostatics. Formula (1) still holds with this \(V\): the linear-response energy is half the integral of external charge times potential. The dielectric factor \(1+r_0k\) tends to one at long wavelength. This differs from a bulk dielectric, whose factor stays at its permittivity.

Split the kernel without approximation:

\[
V(k)=\frac{2\pi}{k}-2\pi r_0F(k),\qquad F(k)=\frac1{1+r_0k}.
\]

The first part gives \(-c_1q^2/L\) again. In the second, add and subtract \(\mathbf G=0\), where \(F=1\). If \(f(R)\) is the inverse transform of \(F\), Poisson summation gives

\[
\frac1{L^2}\sum_{\mathbf G\ne0}F-\int\!\frac{d^2k}{(2\pi)^2}F
=\sum_{\mathbf R\ne0}f(R)-\frac1{L^2}.
\]

Multiplication by \((q^2/2)(-2\pi r_0)\) leads to

\[
\Delta E=q^2\left[-\frac{c_1}{L}+\frac{\pi r_0}{L^2}-\pi r_0\sum_{\mathbf R\ne0}f(R)\right]. \tag{2}
\]

It remains to show that the last sum is smaller than \(1/L^2\) in a large cell. Write \(F=\int_0^\infty e^{-s}e^{-sr_0k}ds\). From \(\int_0^\infty e^{-ak}J_0(kR)dk=(a^2+R^2)^{-1/2}\), minus the derivative with respect to \(a\) gives the inverse transform of \(e^{-ak}\), namely \(a/[2\pi(a^2+R^2)^{3/2}]\). Thus

\[
f(R)=\frac1{2\pi}\int_0^\infty e^{-s}\frac{r_0s}{(r_0^2s^2+R^2)^{3/2}}\,ds .
\]

For \(R\gg r_0\), expand the denominator and use \(\int_0^\infty s^me^{-s}ds=m!\):

\[
f(R)=\frac{r_0}{2\pi R^3}-\frac{9r_0^3}{2\pi R^5}+\ldots
\]

With \(S_p=\sum_{\mathbf n\ne0}n^{-p}\), the result is

\[
\Delta E=q^2\left[-\frac{c_1}{L}+\frac{\pi r_0}{L^2}-\frac{S_3r_0^2}{2L^3}+\frac{9S_5r_0^4}{2L^5}+\ldots\right]. \tag{3}
\]

Here \(S_3/2=4.517\) and \(9S_5/2=22.91\). The screening length first enters through \(+\pi r_0q^2/L^2\), and the \(1/L\) term is unscreened. This is an expansion at fixed \(r_0\) as \(L\to\infty\).

The integral for \(f\) also bounds the error. Since \(1-3x/2<(1+x)^{-3/2}<1\) for \(x>0\), \(f\) lies between its one-term and two-term expansions. Hence the first two terms of (3) lie above \(\Delta E\), by less than \(S_3r_0^2q^2/(2L^3)\). Including the third term gives a value below \(\Delta E\).

A numerical test subtracts the first three terms from (1). At \(r_0/L=0.01\) and 0.02, the remainder is 0.998 and 0.9915 times the predicted \(L^{-5}\) term. The coefficient of \(r_0/L^2\), extracted from small values of \(r_0/L\), is 3.141593.

## Where the positive term comes from

In real space the interaction is

\[
W(R)=\frac1R-2\pi r_0f(R)=\frac1R-\frac{r_0^2}{R^3}+\ldots
\]

Distant copies therefore interact almost as bare charges. Their interaction has no correction proportional to \(r_0/R^2\). The integrated loss of interaction is nevertheless first order in \(r_0\):

\[
\int\left(\frac1r-W\right)d^2r=2\pi r_0F(0)=2\pi r_0 .
\]

The attraction between charge and background is weakened by \(2\pi r_0q^2/L^2\), which raises the energy. The background's self-repulsion is weakened by half that amount, because a self-energy carries a factor \(1/2\). The net change is

\[
\frac{q^2}{L^2}(2\pi r_0-\pi r_0)=+\frac{\pi r_0q^2}{L^2}.
\]

These shares follow from assigning the interaction \(W\) to every pair of external charges. The same total can be counted another way. An infinite uniform background has no in-plane field, so it induces no charge in the interior of the sheet. Taken as the limit of a large disc, its induced potential is the constant \(+2\pi r_0q/L^2\), which adds no energy to a neutral cell, so only the screening clouds of the point charges need be considered. Their potential averages to \(-2\pi r_0q/L^2\) over the plane. Acting on the background charge \(-q\) in a cell, with the factor \(1/2\) of linear response, it again gives \(+\pi r_0q^2/L^2\).

This account can be tested by a separate real-space sum. Integrating the transform of \(V\) gives

\[
W(R)=\int_0^\infty\frac{e^{-s}ds}{\sqrt{r_0^2s^2+R^2}}
=\frac{\pi}{2r_0}\left[H_0\!\left(\frac R{r_0}\right)-Y_0\!\left(\frac R{r_0}\right)\right],
\]

where the last form uses the standard integral representation of the Struve function \(H_0\) and the Neumann function \(Y_0\). At \(r_0/L=0.05\), in units of \(q^2/L\), the background raises the energy by 0.15708 and the weaker repulsion between copies lowers it by 0.01116. The total, 0.14592, agrees with the reciprocal-space calculation.

## Different polarizabilities along the two axes

Now let the screening lengths be \(r_x\) and \(r_y\) along the cell edges. The induced charge becomes \(-(\chi_xk_x^2+\chi_yk_y^2)\phi\), so \(r_0\) is replaced by

\[
r(\theta)=r_x\cos^2\theta+r_y\sin^2\theta=\bar r+\delta\cos2\theta,
\]

with \(\bar r=(r_x+r_y)/2\) and \(\delta=(r_x-r_y)/2\). At small \(k\),

\[
V=2\pi\left[\frac1k-r(\theta)+r(\theta)^2k-r(\theta)^3k^2+\ldots\right].
\]

A square lattice is unchanged by a \(90^\circ\) turn. The sum and integral in (1) therefore do not change if \(V(\theta)\) is replaced by its average with \(V(\theta+90^\circ)\). The constant term becomes \(-2\pi\bar r\), with no remaining direction dependence. The \(L^{-2}\) energy is \(+\pi\bar rq^2/L^2\). In a rectangular cell this symmetry argument is unavailable.

Higher terms retain a \(\cos4\theta\) part. Its coefficient is \(\delta^2/2\) in \(r^2\) and \(3\bar r\delta^2/2\) in \(r^3\). To transform these parts, write

\[
k^m\cos4\theta=\mathrm{Re}\,(k_x+ik_y)^4\,k^{m-4}.
\]

In real space \((k_x+ik_y)^4\) becomes \((\partial_x+i\partial_y)^4=(2\partial_{\bar z})^4\), where \(z=x+iy\).

For \(m=2\), the transform of \(k^{-2}\) is \(-\ln R/2\pi\), up to a constant. Since \(\ln R=(\ln z+\ln\bar z)/2\), four derivatives give \(16\cdot\frac12\cdot(-6)/\bar z^4=-48/\bar z^4\). Hence

\[
k^2\cos4\theta\ \rightarrow\ \frac{48\cos4\phi}{2\pi R^4}.
\]

For \(m=1\), the regularized transform of \(k^{-3}\) is \(-R/2\pi\), because \(\nabla^2R=1/R\). Four derivatives of \(R=(z\bar z)^{1/2}\) give \(-15e^{4i\phi}/R^3\). Hence

\[
k\cos4\theta\ \rightarrow\ \frac{15\cos4\phi}{2\pi R^3}.
\]

Define \(Z_p=\sum_{\mathbf n\ne0}\cos4\phi/n^p\). The isotropic part of \(r^2\) is \(\bar r^2+\delta^2/2\), and the transform of \(k\) is \(-1/(2\pi R^3)\). Collecting factors from (1),

\[
\frac{\Delta E}{q^2}=-\frac{c_1}{L}+\frac{\pi\bar r}{L^2}
+\frac{-\frac12(\bar r^2+\frac12\delta^2)S_3+\frac{15}4\delta^2Z_3}{L^3}
-\frac{36\bar r\delta^2Z_4}{L^4}+\ldots
\]

The \(L^{-4}\) term is absent for an isotropic sheet, where \(k^2\) is analytic and produces no long-range tail. For \(r_x=1.5r_0\) and \(r_y=0.7r_0\), the extracted \(L^{-2}\) coefficient is \(3.455753r_0\), against \(1.1\pi r_0=3.455752r_0\). With \(Z_4=3.15121\), the predicted \(L^{-4}\) coefficient is

\[
-36(1.1)(0.4)^2(3.15121)r_0^3=-19.97r_0^3 .
\]

Extrapolation from \(r_0/L=0.02\) and 0.01 gives \(-19.83r_0^3\), a relative difference of 0.7%. Higher terms that the extrapolation does not remove are a probable cause.

## Raising the charge above the sheet

The \(L^{-2}\) term also depends on where the background lies. Put the charge at height \(h\), leaving the background in the sheet. The charge's potential at the sheet is reduced by \(e^{-kh}\), and the induced potential is reduced by the same factor on its way back. The interaction between copies is

\[
V_h(k)=\frac{2\pi}{k}-\frac{2\pi r_0e^{-2kh}}{1+r_0k}.
\]

Its constant term at small \(k\) is still \(-2\pi r_0\), giving \(+\pi r_0q^2/L^2\).

There is now also a \(\mathbf G=0\) energy. The averaged charges form a capacitor with densities \(\pm q/L^2\), separation \(h\) and field \(4\pi q/L^2\). Its energy is

\[
\frac{1}{8\pi}\left(\frac{4\pi q}{L^2}\right)^2L^2h=\frac{2\pi hq^2}{L^2}.
\]

The total \(L^{-2}\) term is \(\pi(r_0+2h)q^2/L^2\). For \(h=0.5r_0\), the numerical coefficient is \(6.28319r_0\), equal to \(2\pi r_0\) at this precision. A code that spreads its background through a three-dimensional cell needs its own \(\mathbf G=0\) term, and copies along the normal add further energy.

## The opposite limit: a cell smaller than the screening length

When \(L<2\pi r_0\), every nonzero \(G\) satisfies \(r_0G>1\). The lattice terms can then be expanded as

\[
\frac{1}{G(1+r_0G)}=\frac1{r_0G^2}-\frac1{r_0^2G^3}+\ldots
\]

The isolated integral must keep its small-\(k\) region. Integrating by parts and setting \(u=\eta k^2\), as \(\eta\to0\),

\[
\int_0^\infty\frac{e^{-\eta k^2}}{1+r_0k}dk
\to\frac1{r_0}\int_0^\infty e^{-u}\ln\!\left(r_0\sqrt{\frac u\eta}\right)du
=\frac1{r_0}\left[\ln\frac{r_0}{\sqrt\eta}-\frac\gamma2\right],
\]

where \(\gamma\) is Euler's constant.

For the leading lattice sum, set \(\epsilon=\eta(2\pi/L)^2\) and \(S(\epsilon)=\sum_{\mathbf n\ne0}e^{-\epsilon n^2}/n^2\). Poisson summation gives \(dS/d\epsilon=-(\pi/\epsilon-1)\), apart from exponentially small terms. Therefore

\[
S(\epsilon)=C-\pi\ln\epsilon-\pi\gamma+\epsilon,\qquad C=2.58498 .
\]

The lattice part is \(S(\epsilon)/(2\pi r_0)\). On subtraction \(\gamma\) cancels, and \(\frac12\ln(\eta/\epsilon)=\ln(L/2\pi)\). Adding the \(G^{-3}\) sum gives

\[
\Delta E=\frac{q^2}{2r_0}\left[\ln\frac L{2\pi r_0}+\frac C{2\pi}\right]-\frac{q^2LS_3}{8\pi^2r_0^2}+\ldots \tag{4}
\]

At \(r_0/L=10\), (4) gives \(-0.187597q^2/L\), against \(-0.187585q^2/L\) from (1). The energy varies logarithmically here, so a \(1/L\) extrapolation has no basis in this regime.

## Numbers for a strongly polarizable monolayer

Take \(q=e\) and \(r_0=4\) nm, a rough value for monolayer MoS\(_2\) in vacuum. With \(e^2/4\pi\varepsilon_0=1.43996\) eV nm, a cell of 100 nm has

\[
-\frac{1.43996(1.950132)}{100}=-0.028081\ \mathrm{eV},\qquad
\frac{1.43996\,\pi(4)}{100^2}=0.001810\ \mathrm{eV}.
\]

The third term is \(-0.000104\) eV. The sum of the three differs from the full model's \(-0.026375\) eV by less than 0.000001 eV.

| \(L\) (nm) | full model (eV) | first two terms (eV) |
|---:|---:|---:|
| 3 | −0.3372 | 1.0745 |
| 6 | −0.2373 | 0.0346 |
| 25 | −0.0894 | −0.0834 |
| 100 | −0.026375 | −0.026272 |

The two-term formula comes within 1% of the model energy at \(L=63.3\) nm, about \(16r_0\). At 6 nm it has the wrong sign, since its terms cancel at 6.44 nm. For such cells, (1) should be evaluated directly. Formula (4) gives \(-0.3394\) eV at 3 nm and \(-0.2456\) eV at 6 nm.

A straight line in \(1/L\) through the model energies at 3 and 6 nm has slope

\[
\frac{-0.337193+0.237347}{1/3-1/6}=-0.599\ \mathrm{eV\,nm}.
\]

The large-cell slope is \(-2.808\) eV nm, 4.69 times larger in magnitude. The small apparent slope might suggest a screened \(1/L\) law, but it belongs to the logarithmic regime: (4) gives \(-0.563\) eV nm between the same cells. The line's intercept is \(-0.138\) eV, whereas \(\Delta E\) must vanish in an infinite cell. Using the bare \(1/L\) correction at 3 nm would instead add 0.936 eV where the model requires 0.337 eV, an excess of 0.599 eV.

## What changes in a real layer

Cells of 3 to 6 nm are roughly 10 to 20 lattice constants of MoS\(_2\) across; the 100 nm cell serves to show the asymptotic law. The cells here are square, whereas the lattice of MoS\(_2\) is hexagonal. For an isotropic sheet and a cell of another shape with area \(A\), the term linear in \(r_0\) is \(\pi r_0q^2/A\), but \(c_1\) and the sums \(S_p\) take other values. Device layers often rest on an oxide, which breaks the vacuum assumption. For a half-space of relative permittivity 3.9 on one side, the average surroundings have \(\kappa=(1+3.9)/2=2.45\), and \(V=2\pi/[k(\kappa+r_0k)]\). Factoring out \(\kappa\) changes the first terms to \(-c_1q^2/(\kappa L)+\pi r_0q^2/(\kappa^2L^2)\). Thus the \(1/L\) term is screened by the surroundings, though still not by the sheet. With \(r_0\) held fixed, the oxide changes \(\Delta E\) by \(+0.103\) eV at 6 nm, or 44% of its vacuum magnitude.

Three smaller effects were sized at 6 nm, again with \(r_0\) fixed:

- Raising the charge by 0.15 nm changes \(\Delta E\) by \(+0.018\) eV. The capacitor term alone would give about 0.038 eV; the altered interaction between copies offsets part of it. This figure assumes a vacuum gap above a sheet of zero thickness. In a layer 0.60 nm thick a charge at 0.15 nm lies inside the dielectric and the capacitor term is divided by the out-of-plane permittivity; the slab described below then gives only about \(+0.002\) eV.
- Spreading the charge laterally multiplies \(V\) by \(e^{-s^2k^2}\). For \(s=0.30\) nm the change is \(+0.0015\) eV. Since \(s^2k^2\) times \(2\pi/k\) vanishes at \(k=0\), the \(L^{-2}\) coefficient is unaffected.
- Giving the sheet a thickness \(d=0.60\) nm changes \(\Delta E\) by \(-0.0010\) eV.

The last estimate uses a slab of permittivity \(\varepsilon\), with charge and background in its middle plane. Repeated reflections, with \(p=(\varepsilon-1)/(\varepsilon+1)\), give

\[
V=\frac{2\pi}{\varepsilon k}\,\frac{1+pe^{-kd}}{1-pe^{-kd}}
=\frac{2\pi}{k}\left[1-\frac d2\left(\varepsilon-\frac1\varepsilon\right)k+\ldots\right].
\]

Matching the linear term to \(r_0=4\) nm requires \(\varepsilon=13.41\). The thickness estimate depends on these choices. Spreading the background uniformly through the slab adds a \(\mathbf G=0\) energy \(\pi dq^2/(6\varepsilon L^2)\), or \(+0.0009\) eV at 6 nm, which nearly cancels it. An out-of-plane permittivity of 6 at the same \(r_0\), with the background in the middle plane, changes it to \(-0.002\) eV.

These are model estimates of a simulation artefact, not measured defect energies. Atomic relaxation and changes of the defect state with cell size are left out. So are free carriers, which would alter the long-wavelength response on which the unscreened \(1/L\) term depends. The numerical output below gives the remaining cell sizes and the effects at 200 nm.

## Computed results

```
LATTICE CONSTANTS AND TESTS (dimensionless)
c1 = 1.950132, S3 = 9.03362, S5 = 5.09026, C = 2.58498
S3/2 = 4.51681, 9*S5/2 = 22.9062, pi = 3.141593
Z3 = 2.86480, Z4 = 3.15121
-dE*L/q^2 at r0=0, from the definition: 1.950132
L^-2 coefficient / r0, isotropic: 3.141593
same, rx=1.5 r0, ry=0.7 r0: 3.455753 (pi*1.1 = 3.455752)
L^-4 coefficient / r0^3, same sheet: found -19.831, formula -19.966
L^-2 coefficient / r0, slab with matched r0: 3.141593
same, charge raised by 0.5 r0: 6.28319 (2*pi = 6.28319)
remainder / (r0^4 term) at r0/L=0.01, 0.02: 0.9979, 0.9915
area deficit / (2*pi*r0): 1.0000000
(1/R-W)*R^3/r0^2 at R=30 r0: 0.99026
r0-induced shift *L/q^2 at r0/L=0.05: real-space 0.1459238, reciprocal 0.1459238
  of this: images -0.0111559, background 0.1570796
small-cell test, r0/L=10: dE*L/q^2 = -0.187585, formula -0.187597
EXAMPLE: q = 1 e, r0 = 4.0 nm; e^2/(4 pi eps0) = 1.43996 eV nm
L(nm)   model(eV)   1/L(eV)    r0(eV)  r0^2(eV)  two-term(eV)
    3   -0.337193  -0.936041  2.010570 -3.854250    1.074529
    6   -0.237347  -0.468020  0.502642 -0.481781    0.034622
   12   -0.154304  -0.234010  0.125661 -0.060223   -0.108350
   25   -0.089423  -0.112325  0.028952 -0.006660   -0.083373
   50   -0.049733  -0.056162  0.007238 -0.000833   -0.048924
  100   -0.026375  -0.028081  0.001810 -0.000104   -0.026272
  200   -0.013601  -0.014041  0.000452 -0.000013   -0.013588
  400   -0.006909  -0.007020  0.000113 -0.000002   -0.006907
2*pi*r0 = 25.13 nm; first two terms cancel at L = 6.44 nm
two-term formula reaches 1% error at L = 63.3 nm
small-cell formula at L = 3 nm: -0.33943 eV
small-cell formula at L = 6 nm: -0.24556 eV
line through L=3, 6 nm: slope -0.5991 eV nm, intercept error -0.1375 eV
true large-L slope -2.8081 eV nm; ratio true/apparent 4.69
NEGLECTED EFFECTS: height 0.15 nm, spread 0.30 nm, thickness 0.60 nm
oxide permittivity 3.9, mean environment 2.45, slab permittivity 13.41 (dimensionless)
changes of dE at L = 6 nm (eV): oxide +0.103458, height +0.017904,
  lateral spread +0.0015332, sheet thickness -0.0009772
changes of dE at L = 200 nm (eV): oxide +0.007945, height +0.000033,
  lateral spread +0.0000001, sheet thickness -0.0000001
```
